**Student:** If the density of states of a disordered layer is constant, $C/T$ and $\chi$ should not depend on temperature. Where could a logarithm come from?

**Lecturer:** From interacting density and spin fluctuations that spread by diffusion. These are the premises.

- The layer is two-dimensional, with $n_v$ equivalent valleys, no valley splitting and no intervalley scattering.
- The total density of states $\nu$ (all spins and valleys, per area and energy) and the diffusion constant $D$ do not depend on energy.
- $k_BT\ll\Lambda=\hbar/\tau$, with $\tau$ the elastic scattering time. We keep the leading logarithm $L=\ln[\hbar/(k_BT\tau)]$, at first order in $1/(\hbar\nu D)$.
- Only particle-hole modes are kept.
- The total density has coupling $U_0=V(q)+F_s/\nu$, with $V$ the Coulomb interaction and $1+F_s\ge0$. All other spin-valley densities share $U=F/\nu$, with $a\equiv1+F>0$. Negative $F$ enhances $\chi$.

**Student:** How many "other" densities are there?

**Lecturer:** An electron and a hole each carry $2n_v$ spin-valley labels, so there are $N=4n_v^2$ modes: one total density and $N-1$ others. We normalise their matrices as $\mathrm{tr}\,\Gamma^2=2n_v$, so that each has static response $\nu$.

## The ring sum

**Student:** Why may I treat each mode separately?

**Lecturer:** Decouple the interaction with one auxiliary field per mode and expand to second order about its stationary value. The Gaussian integral gives a factor $(1+U\Pi)^{-1/2}$ in the partition function, hence

$$\delta\Omega=\frac{k_BT}{2}\sum_{n}\int\!\frac{d^2q}{(2\pi)^2}\sum_{j}\ln(1+U_j\Pi_j).$$

Expanding the logarithm in $U$ gives the rings. For $\Pi$, let a potential energy $\varphi$ act on a density $m$. Local equilibrium is $m=-\nu\varphi$, and diffusion acts on the deviation from it. With $X=\hbar Dq^2$ and $\omega=|\omega_n|=2\pi|n|k_BT$,

$$\omega m=-X(m+\nu\varphi)\;\Rightarrow\;\Pi=-\frac{m}{\varphi}=\frac{\nu X}{X+\omega},\qquad 1+U_j\Pi=\frac{a_jX+\omega}{X+\omega}.$$

Here $a_j=a$ for the $N-1$ modes and $a_0=1+F_s+\nu V(q)$ for the total density.

## Specific heat

**Student:** The frequency sum diverges.

**Lecturer:** Its temperature-dependent part does not. At fixed $q$ the logarithm is analytic for $\mathrm{Re}\,\omega>0$ and decays, so the Abel–Plana formula gives the sum minus its $T=0$ integral:

$$\delta\Omega_T=-\frac1\pi\int_0^\infty\!\frac{d\varepsilon}{e^{\varepsilon/k_BT}-1}\int_0^\Lambda\!\frac{dX}{4\pi\hbar D}\sum_j\left[\arctan\frac{\varepsilon}{a_jX}-\arctan\frac{\varepsilon}{X}\right].$$

For $\varepsilon\ll\Lambda$ and constant $a_j$, $\int_0^\Lambda dX\arctan(\varepsilon/a_jX)=(\varepsilon/a_j)[\ln(a_j\Lambda/\varepsilon)+1]$. Its logarithmic part is $(\varepsilon/a_j)\ln(\Lambda/\varepsilon)$.

**Student:** But $a_0$ depends on $q$, and a MOSFET has a gate that screens $V$.

**Lecturer:** Put the layer between silicon (dielectric constant $\epsilon_s$) and an insulator ($\epsilon_i$, thickness $d$) under a metal gate. The potential decays as $e^{-qz}$ in silicon and vanishes at the gate, so Gauss's law at the layer gives

$$V(q)=\frac{e^2}{\epsilon_0q[\epsilon_s+\epsilon_i\coth(qd)]}.$$

This falls with $q$, so $a_0\ge A\equiv\nu V(q_\tau)$ up to the cutoff $q_\tau=1/\sqrt{D\tau}$. The arctangent falls as $a_0$ grows, so the first singlet term has a logarithmic coefficient of at most $\varepsilon/A$. We add the premise $A\gg1$ and drop it. The second singlet term stays. The mode sum is then

$$-1+(N-1)\left(\frac1{1+F}-1\right)=-\left[1+\frac{(N-1)F}{1+F}\right].$$

With $\int_0^\infty\varepsilon\,d\varepsilon/(e^{\varepsilon/k_BT}-1)=\pi^2(k_BT)^2/6$,

$$\delta\Omega_T=\left[1+\frac{(N-1)F}{1+F}\right]\frac{(k_BT)^2L}{24\hbar D}.$$

Since $\nu$ and $D$ are constant, this does not shift the density at fixed chemical potential, and $C=-T\,\partial^2\Omega/\partial T^2$ applies. The leading part of $\partial^2(T^2L)/\partial T^2$ is $2L$. Dividing by $C_0=\pi^2\nu k_B^2T/3$,

$$\boxed{\frac{\delta C}{C_0}=\left[1+\frac{(4n_v^2-1)F}{1+F}\right]\frac{\ln(k_BT\tau/\hbar)}{4\pi^2\hbar\nu D}}$$

For $n_v=1$ the factor is $1+3F/(1+F)$. The bracket vanishes at $F=-1/(4n_v^2)$, so two valleys move the sign change from $-1/4$ to $-1/16$.

## Spin susceptibility

**Student:** Can I multiply the susceptibility correction by the same $4n_v^2-1$?

**Lecturer:** No. A Zeeman energy $-h\sigma_z/2$ shifts just the modes whose electron and hole have opposite spin. There are $n_v^2$ of them for each sign $s=\pm1$.

The mean field is $\varphi_z=-h/2+(F/\nu)m_z$ with $m_z=-\nu\varphi_z$. Hence the spin splitting is $h^*=h/(1+F)$, and the susceptibility conjugate to $h$ is $\chi_0=(m_z/2)/h=\nu/[4(1+F)]$.

**Student:** Then the enhanced splitting $h^*$ appears everywhere?

**Lecturer:** Follow the precession. A transverse density aligned with the total field feels no torque, so precession, like diffusion, acts on $m+\nu\varphi$. This replaces $X$ by $X+ish^*$ in the equation of motion:

$$\Pi_s=\nu\frac{X+ish^*}{X+\omega+ish^*},\qquad 1+U\Pi_s=\frac{aX+\omega+ish}{X+\omega+ish/a}.$$

The numerator has the bare $h$, the denominator the enhanced one. Negative $\omega_n$ exchanges the two signs of $s$, which are summed. At $\omega=0$ the ratio equals $a$ and does not depend on $h$, so $n=0$ drops out. For $n\ne0$, two derivatives at $h=0$, summed over $s$ and integrated, give

$$\int_0^\infty\!dX\left[\frac{2}{(aX+\omega)^2}-\frac{2}{a^2(X+\omega)^2}\right]=\frac{2F}{(1+F)^2\omega}.$$

The stationary mean field lets us add this first-order term at fixed $h$. Cutting the sum at $\omega\sim\Lambda$ gives $k_BT\sum_{n\ne0}1/|\omega_n|=L/\pi$ to leading logarithm. Therefore

$$\delta\chi=-\frac{\partial^2\delta\Omega}{\partial h^2}=-\frac{n_v^2F}{(1+F)^2}\frac{L}{4\pi^2\hbar D},$$

$$\boxed{\frac{\delta\chi}{\chi_0}=-\frac{n_v^2F}{1+F}\,\frac{\ln[\hbar/(k_BT\tau)]}{\pi^2\hbar\nu D}}$$

For negative $F$ the susceptibility grows on cooling.

## Three dimensions

**Student:** Does the logarithm survive in a bulk sample?

**Lecturer:** The measure becomes $\sqrt X\,dX/[4\pi^2(\hbar D)^{3/2}]$. For the specific heat, subtract the part linear in $\varepsilon$, which gives $\delta C\propto T$. What remains is

$$\int_0^\infty\!dX\,\sqrt X\left[\arctan\frac{c}{X}-\frac cX\right]=-\frac{\sqrt2\,\pi}{3}c^{3/2},\qquad c=\frac{\varepsilon}{a_j}.$$

With ungated Coulomb interaction $V\propto1/q^2$, $a_0X$ stays finite as $q\to0$, so the first singlet term has no $\varepsilon^{3/2}$ part. Integrating over $\varepsilon$ and differentiating twice,

$$\delta C=-\frac{15\sqrt2\,\zeta(5/2)}{64\pi^{3/2}}\,k_B\left(\frac{k_BT}{\hbar D}\right)^{3/2}\left\{(N-1)\left[(1+F)^{-3/2}-1\right]-1\right\}.$$

For the susceptibility, the $X$ integral gives $\pi(a^{-3/2}-a^{-2})/\sqrt\omega$. The sum $\sum_{n\le M}n^{-1/2}$ tends to $2\sqrt M+\zeta(1/2)$. With $M=\Lambda/(2\pi k_BT)$ the first part gives a constant, and the second gives

$$\delta\chi(T)-\delta\chi(0)=-n_v^2\,\frac{|\zeta(1/2)|}{4\pi(\hbar D)^{3/2}}\left[a^{-2}-a^{-3/2}\right]\sqrt{\frac{k_BT}{2\pi}}.$$

So $\delta C\propto T^{3/2}$, and $\delta\chi\propto-\sqrt T$ for $F<0$. For $F>0$ the sign of the $\sqrt T$ term reverses.

## A silicon MOSFET model

**Student:** Show me that the valley count matters.

**Lecturer:** Take a model layer at 0.5 K with these assumed parameters: $n_v=$ 2, density $n=$ 10¹² cm$^{-2}$, mass $m=$ 0.2 electron masses, $\tau=$ 0.5 ps and $F=$ −0.2. The gate insulator has assumed $\epsilon_i=$ 4 and $d=$ 50 nm. For silicon we use the compiled $\epsilon_s=$ 11.7 (300 K, Ioffe Institute), assumed to hold at the model's temperature.

A parabolic band gives $\nu=n_vm/(\pi\hbar^2)$. With $D=v_F^2\tau/2$ and $n=\nu mv_F^2/2$, we get $\nu D=n\tau/m$. Then:

| Quantity | Value |
|---|---|
| $\hbar\nu D$ | 2.89 |
| $k_BT\tau/\hbar$ | 0.0327 |
| $L$ | 3.42 |
| $A$ | 67.5 |
| $\delta C/C_0$ | 8.23 % |
| $\delta\chi/\chi_0$ | 12.0 % |

**Student:** And if I forget the valleys in the mode count, but keep $\hbar\nu D$ and $L$?

**Lecturer:** You get $\delta C/C_0=$ −0.748 %, with the wrong sign, and $\delta\chi/\chi_0=$ 2.99 %, too small by the factor $n_v^2=4$. The assumed $F$ lies between $-1/4$ and $-1/16$, so the additional valley modes turn the model's specific-heat correction from negative to positive.